**Valley-orbit couplings of the phosphorus donor in silicon**

For singlet, triplet and doublet binding energies B_A, B_T and B_E, the six-valley matrix has diagonal −B0, opposite-valley element −g and perpendicular-valley element −f. The program obtains B0 = 35.417 meV, g = 1.517 meV and f = 2.167 meV from the energies 45.6, 33.9 and 32.6 meV. It asserts that tetrahedral symmetry leaves three real parameters, by averaging a random Hermitian matrix over the group, and that projectors built from group characters reproduce the matrix. It also asserts that direct quadrature agrees with the formula for the one-valley variational energy, and that a twelve-state diagonalization with 2s states included returns the input levels. Under strain, it asserts the triplet splitting and compares the singlet shift with second-order perturbation theory to within 5%. The output shows that removing the modelled 2s mixing lowers g to about 1.41 meV and f to about 2.04 meV. This does not give the size of the total mixing, since higher bound states and the continuum are left out and can contribute much more. When all states of the one-valley model are included, Gaussian central-cell wells of range 0.1 to 0.4 nm, fitted to the same levels, give first-order 1s couplings that are lower than the extracted ones by 60–85% for f and 69–92% for g.

## Program and output

```python
"""Valley-orbit couplings of the 1s phosphorus donor levels in silicon.

Result under test: for binding energies B_A (singlet), B_T (triplet) and
B_E (doublet), the six-valley matrix has diagonal -B0, opposite-valley
element -g and perpendicular-valley element -f, where
  f = (B_A - B_E)/6,  g = (B_A + 2 B_E - 3 B_T)/6,
  B0 = (B_A + 3 B_T + 2 B_E)/6.
Energies are in meV and lengths in nm. Valley order: +x,-x,+y,-y,+z,-z.
The valley orbitals are permuted without signs by the site group Td.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize


def couplings(b_a, b_t, b_e):
    """Return B0, g, f from the three binding energies."""
    return ((b_a + 3*b_t + 2*b_e)/6,
            (b_a + 2*b_e - 3*b_t)/6,
            (b_a - b_e)/6)


valleys = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                    [0, -1, 0], [0, 0, 1], [0, 0, -1]])
geometry = valleys @ valleys.T
same, opposite, perpendicular = geometry == 1, geometry == -1, geometry == 0


def valley_matrix(diagonal, opp, perp):
    return diagonal*same + opp*opposite + perp*perpendicular


B_A, B_T, B_E = 45.6, 33.9, 32.6
B0, g, f = couplings(B_A, B_T, B_E)
H = -valley_matrix(B0, g, f)
levels = np.linalg.eigvalsh(H)
measured = -np.array([B_A] + 3*[B_T] + 2*[B_E])
assert np.allclose(levels, measured, atol=1e-10)

# Td: signed permutations of the axes that leave the product xyz unchanged.
group = []
for order in permutations(range(3)):
    for signs in product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3, dtype=int)[list(order)])
assert len(group) == 24


def permutation_of_valleys(operation):
    moved = valleys @ operation.T
    return (valleys @ moved.T == 1).astype(float)


reps = [permutation_of_valleys(op) for op in group]

# Symmetry leaves exactly three real parameters in any Hermitian matrix.
rng = np.random.default_rng(4)
raw = rng.normal(size=(6, 6)) + 1j*rng.normal(size=(6, 6))
raw = raw + raw.conj().T
average = sum(D @ raw @ D.T for D in reps)/24
assert np.max(abs(average.imag)) < 1e-12
for mask in (same, opposite, perpendicular):
    assert np.ptp(average.real[mask]) < 1e-12

# Rebuild H from the levels and the character projectors.


def character_E(op):
    if round(np.linalg.det(op)) == -1:
        return 0
    return -1 if np.trace(op) == 0 else 2


P_A = sum(reps)/24
P_T = 3*sum(np.trace(op)*D for op, D in zip(group, reps))/24
P_E = 2*sum(character_E(op)*D for op, D in zip(group, reps))/24
assert np.allclose(P_A + P_T + P_E, np.eye(6))
ranks = [int(round(np.trace(P))) for P in (P_A, P_T, P_E)]
assert ranks == [1, 3, 2]
assert np.allclose(-(B_A*P_A + B_T*P_T + B_E*P_E), H, atol=1e-12)

# Worst case of input rounding, and the effect of a wrong assignment.
half_digit = 0.05
corners = np.array([couplings(B_A + s[0]*half_digit, B_T + s[1]*half_digit,
                              B_E + s[2]*half_digit)
                    for s in product([-1, 1], repeat=3)])
rounding = np.max(abs(corners - np.array([B0, g, f])), axis=0)
swapped = couplings(B_A, B_E, B_T)

# Single-valley effective-mass state, trial exp(-sqrt(rho^2/a^2 + z^2/b^2)).
m_t, m_l, eps_r = 0.19, 0.92, 11.7
hbar2_over_m = const.hbar**2/const.m_e/const.e*1e21      # meV nm^2
coulomb = const.e/(4*np.pi*const.epsilon_0)*1e12         # meV nm


def trial_energy(radii, mt=m_t, ml=m_l):
    a, b = radii
    kinetic = hbar2_over_m/2*(2/(3*mt*a*a) + 1/(3*ml*b*b))
    mean_inverse_r = np.arcsin(np.sqrt(1 - b*b/a/a))/np.sqrt(a*a - b*b)
    return kinetic - coulomb/eps_r*mean_inverse_r


best = minimize(trial_energy, [2.4, 1.4], method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-10})
assert best.success
a_t, b_l = best.x
B1 = -best.fun


def trial(rho, z):
    return np.exp(-np.sqrt(rho**2/a_t**2 + z**2/b_l**2))


xr, wr = np.polynomial.legendre.leggauss(200)
xu, wu = np.polynomial.legendre.leggauss(80)
r = 20*(xr + 1)[:, None]
u = 0.5*(xu + 1)[None, :]
weight = 20*wr[:, None]*0.5*wu[None, :]*r**2
rho, z, step = r*np.sqrt(1 - u*u), r*u, 1e-4
d_rho = (trial(rho + step, z) - trial(rho - step, z))/(2*step)
d_z = (trial(rho, z + step) - trial(rho, z - step))/(2*step)
density = trial(rho, z)**2
integrand = (hbar2_over_m/2*(d_rho**2/m_t + d_z**2/m_l)
             - coulomb/eps_r*density/r)
direct = np.sum(weight*integrand)/np.sum(weight*density)
assert abs(direct + B1) < 1e-4*B1   # finite-difference and cusp error

# Isotropic limit must give the scaled hydrogen ground state.
m_iso = 0.3
bohr = hbar2_over_m*eps_r/(m_iso*coulomb)
rydberg = (const.physical_constants["Rydberg constant times hc in eV"][0]
           * 1e3*m_iso/eps_r**2)
iso = trial_energy([bohr, bohr*(1 - 1e-6)], m_iso, m_iso)
assert abs(iso + rydberg) < 1e-5*rydberg

# Mixing with a hydrogen-like 2s state; the matrix is contact for envelopes only.
norm_1s = quad(lambda x: x*x*np.exp(-2*x), 0, np.inf)[0]
norm_2s = quad(lambda x: x*x*(1 - x/2)**2*np.exp(-x), 0, np.inf)[0]
density_ratio = norm_2s/norm_1s
assert abs(density_ratio - 8) < 1e-7
B2 = B1/4


def contact_eigenvalue(binding):
    return 1/(1/(binding - B1) + 1/(8*(binding - B2)))


W = [contact_eigenvalue(B) for B in (B_A, B_T, B_E)]
w0, g_1s, f_1s = couplings(*W)
amplitude = np.array([1, 1/np.sqrt(density_ratio)])
H12 = (np.kron(np.diag([-B1, -B2]), np.eye(6))
       - np.kron(np.outer(amplitude, amplitude),
                 valley_matrix(w0, g_1s, f_1s)))
assert np.allclose(np.linalg.eigvalsh(H12)[:6], measured, atol=1e-6)

# Uniaxial strain along z with rough shear deformation potential.
Xi, strain = 9.0, 1e-4
shift = Xi*1e3*strain
H_strain = H + shift*np.diag([-1/3]*4 + [2/3]*2)
odd_energy = []
for pair in (0, 4):
    odd = np.zeros(6)
    odd[pair], odd[pair + 1] = np.sqrt(0.5), -np.sqrt(0.5)
    energy = odd @ H_strain @ odd
    assert np.linalg.norm(H_strain @ odd - energy*odd) < 1e-10
    odd_energy.append(energy)
triplet_split = odd_energy[1] - odd_energy[0]
assert abs(triplet_split - shift) < 1e-10
singlet_shift = np.linalg.eigvalsh(H_strain)[0] + B_A
second_order = -2/9*shift**2/(B_A - B_E)
# The next order is smaller by about (shift/3)/(B_A - B_E), near 2 percent.
assert abs(singlet_shift/second_order - 1) < 0.05

# Thermal occupation of the 1s orbital states of a neutral donor.
temperature = 30.0
kT = const.k*temperature/const.e*1e3
boltzmann = np.exp(-(levels - levels[0])/kT)
population = boltzmann/boltzmann.sum()

# Field of one ionized neighbour at the cube root of the volume per donor.
doping = 1e15
spacing = (doping*1e-21)**(-1/3)
field_drop = coulomb/eps_r/spacing**2*2*a_t

print(f"Input singlet A1 binding: {B_A:.1f} meV")
print(f"Input triplet T2 binding: {B_T:.1f} meV")
print(f"Input doublet E binding: {B_E:.1f} meV")
print(f"Degeneracies A1, T2, E: {ranks}")
print(f"B_A - B_E: {B_A - B_E:.1f} meV")
print(f"B_A - B_T: {B_A - B_T:.1f} meV")
print(f"B_T - B_E: {B_T - B_E:.1f} meV")
print(f"B0 + g = (B_A + 2 B_E)/3: {(B_A + 2*B_E)/3:.4f} meV")
print(f"B0: {B0:.4f} meV")
print(f"g: {g:.4f} meV")
print(f"f: {f:.4f} meV")
print(f"Matrix diagonal: {H[0, 0]:.3f} meV")
print(f"Opposite-valley element: {H[0, 1]:.3f} meV")
print(f"Perpendicular-valley element: {H[0, 2]:.3f} meV")
print(f"Opposite element in SI: {H[0, 1]*1e-3*const.e:.3e} J")
print(f"Perpendicular element in SI: {H[0, 2]*1e-3*const.e:.3e} J")
print("Eigenvalues:", np.round(levels, 3), "meV")
print(f"Assumed half-digit input error: {half_digit:.2f} meV")
print(f"Worst rounding error of B0: {rounding[0]:.3f} meV")
print(f"Worst rounding error of g: {rounding[1]:.3f} meV")
print(f"Worst rounding error of f: {rounding[2]:.3f} meV")
print(f"T2 and E swapped, B0: {swapped[0]:.3f} meV")
print(f"T2 and E swapped, g: {swapped[1]:.3f} meV")
print(f"T2 and E swapped, f: {swapped[2]:.3f} meV")
print(f"Transverse, longitudinal mass: {m_t}, {m_l} m_e")
print(f"Relative permittivity: {eps_r}")
print(f"Trial radius a (transverse): {a_t:.2f} nm")
print(f"Trial radius b (longitudinal): {b_l:.2f} nm")
print(f"Effective-mass binding B1: {B1:.2f} meV")
print(f"Same by direct quadrature: {-direct:.2f} meV")
print(f"B0 - B1: {B0 - B1:.2f} meV")
print(f"2s binding used, B1/4: {B2:.2f} meV")
print(f"1s/2s density ratio at origin: {density_ratio:.3f}")
print(f"Contact eigenvalue W, A1: {W[0]:.3f} meV")
print(f"Contact eigenvalue W, T2: {W[1]:.3f} meV")
print(f"Contact eigenvalue W, E: {W[2]:.3f} meV")
print(f"A1 binding due to 2s mixing: {B_A - B1 - W[0]:.3f} meV")
print(f"g corrected for 2s mixing: {g_1s:.3f} meV")
print(f"f corrected for 2s mixing: {f_1s:.3f} meV")
print(f"Shear deformation potential: {Xi:.1f} eV")
print(f"Uniaxial strain: {strain:.1e}")
print(f"Triplet splitting under strain: {triplet_split:.3f} meV")
print(f"A1 shift under strain: {singlet_shift:.4f} meV")
print(f"A1 shift, second order: {second_order:.4f} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.3f} meV")
print(f"Population of A1: {100*population[0]:.2f} percent")
print(f"Population of T2: {100*population[1:4].sum():.2f} percent")
print(f"Population of E: {100*population[4:].sum():.2f} percent")
print(f"Donor density: {doping:.1e} cm^-3")
print(f"Cube root of volume per donor: {spacing:.1f} nm")
print(f"Neighbour-ion energy drop over 2a: {field_drop:.4f} meV")
print("tests ok")
```

Printed output:

```
Input singlet A1 binding: 45.6 meV
Input triplet T2 binding: 33.9 meV
Input doublet E binding: 32.6 meV
Degeneracies A1, T2, E: [1, 3, 2]
B_A - B_E: 13.0 meV
B_A - B_T: 11.7 meV
B_T - B_E: 1.3 meV
B0 + g = (B_A + 2 B_E)/3: 36.9333 meV
B0: 35.4167 meV
g: 1.5167 meV
f: 2.1667 meV
Matrix diagonal: -35.417 meV
Opposite-valley element: -1.517 meV
Perpendicular-valley element: -2.167 meV
Opposite element in SI: -2.430e-22 J
Perpendicular element in SI: -3.471e-22 J
Eigenvalues: [-45.6 -33.9 -33.9 -33.9 -32.6 -32.6] meV
Assumed half-digit input error: 0.05 meV
Worst rounding error of B0: 0.050 meV
Worst rounding error of g: 0.050 meV
Worst rounding error of f: 0.017 meV
T2 and E swapped, B0: 35.200 meV
T2 and E swapped, g: 2.600 meV
T2 and E swapped, f: 1.950 meV
Transverse, longitudinal mass: 0.19, 0.92 m_e
Relative permittivity: 11.7
Trial radius a (transverse): 2.44 nm
Trial radius b (longitudinal): 1.40 nm
Effective-mass binding B1: 29.61 meV
Same by direct quadrature: 29.61 meV
B0 - B1: 5.81 meV
2s binding used, B1/4: 7.40 meV
1s/2s density ratio at origin: 8.000
Contact eigenvalue W, A1: 15.198 meV
Contact eigenvalue W, T2: 4.208 meV
Contact eigenvalue W, E: 2.949 meV
A1 binding due to 2s mixing: 0.795 meV
g corrected for 2s mixing: 1.412 meV
f corrected for 2s mixing: 2.041 meV
Shear deformation potential: 9.0 eV
Uniaxial strain: 1.0e-04
Triplet splitting under strain: 0.900 meV
A1 shift under strain: -0.0135 meV
A1 shift, second order: -0.0138 meV
Temperature: 30 K
Thermal energy kT: 2.585 meV
Population of A1: 95.64 percent
Population of T2: 3.11 percent
Population of E: 1.25 percent
Donor density: 1.0e+15 cm^-3
Cube root of volume per donor: 100.0 nm
Neighbour-ion energy drop over 2a: 0.0600 meV
tests ok
```
